# Transverse flux missed by two-point finite volumes in off-cut 4H-SiC: test program

```python
# Result under test: on a mesh tilted from the crystal axes, two-point finite
# volumes omit the lateral displacement -eps0*eps_xy*dphi/dy. The omission does
# not shrink with the mesh spacing, and the potential converges to a wrong limit
# whenever the mixed derivative of the potential is nonzero.
# Symbols: x lateral (off-cut direction), y depth, z the other surface direction;
# eps relative permittivity tensor, phi potential (V), lengths in um,
# displacement in nC/cm2, fields in V/um (1 V/um = 0.01 MV/cm).
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy import constants as const

EPS_PERP, EPS_PAR = 9.8, 10.3          # rough typical values for 4H-SiC
TILT_DEG = 4.0
DEPTH, PERIOD = 10.0, 4.0              # um
BIAS, AMPLITUDE = 1200.0, 20.0         # V
DOPING = 5e15                          # cm^-3
K = 2 * np.pi / PERIOD
EPS0 = const.epsilon_0 * 1e11          # nC/cm2 per (V/um)
RHO = const.e * DOPING * 1e6 * 0.1     # nC/cm2 per um


def tensor(tilt_deg):
    """Rotate the principal tensor about z; the c axis starts along y."""
    c, s = np.cos(np.radians(tilt_deg)), np.sin(np.radians(tilt_deg))
    rot = np.array([[c, s, 0], [-s, c, 0], [0, 0, 1]])
    return rot @ np.diag([EPS_PERP, EPS_PAR, EPS_PERP]) @ rot.T


def closed_potential(eps, x, y, amp=AMPLITUDE, cross=True):
    """Closed solution; cross=False gives the claimed two-point limit."""
    exx, eyy = eps[0, 0], eps[1, 1]
    exy = eps[0, 1] if cross else 0.0
    kappa = K * np.sqrt(exx * eyy - exy**2) / eyy
    mean = amp + (BIAS - amp) * y / DEPTH
    mean = mean + RHO / (2 * EPS0 * eyy) * y * (DEPTH - y)
    wave = np.cos(K * (x - exy / eyy * y))
    return mean + amp * wave * np.sinh(kappa * (DEPTH - y)) / np.sinh(kappa * DEPTH)


def slopes(eps, x, y, **kw):
    """Central differences of the closed potential."""
    d = 1e-4
    px = closed_potential(eps, x + d, y, **kw) - closed_potential(eps, x - d, y, **kw)
    py = closed_potential(eps, x, y + d, **kw) - closed_potential(eps, x, y - d, **kw)
    return px / (2 * d), py / (2 * d)


def solve(eps, n, full, amp=AMPLITUDE):
    """Finite volumes, n cells per period, periodic in x, fixed phi at contacts."""
    h = PERIOD / n
    ny = int(round(DEPTH / h))
    ident = sp.identity(n)
    shift = sp.eye(n, k=1) + sp.eye(n, k=-(n - 1))
    dxx = (shift + shift.T - 2 * ident) / h**2
    dx = (shift - shift.T) / (2 * h)
    shape = (ny - 1, ny + 1)
    dyy = sp.diags([1.0, -2.0, 1.0], [0, 1, 2], shape=shape) / h**2
    dy = sp.diags([-1.0, 1.0], [0, 2], shape=shape) / (2 * h)
    pick = sp.diags([1.0], [1], shape=shape)
    op = eps[0, 0] * sp.kron(pick, dxx) + eps[1, 1] * sp.kron(dyy, ident)
    if full:
        op = op + 2 * eps[0, 1] * sp.kron(dy, dx)
    op = sp.csc_matrix(op)
    x, y = np.arange(n) * h, np.arange(ny + 1) * h
    phi = np.zeros((ny + 1, n))
    phi[0] = amp * (1 + np.cos(K * x))
    phi[-1] = BIAS
    rhs = -RHO / EPS0 - op @ phi.ravel()
    phi[1:-1] = spsolve(op[:, n:-n], rhs).reshape(ny - 1, n)
    return x, y, phi


def face_flux(eps, phi, h, full):
    """Lateral displacement through faces of normal x, interior rows."""
    flux = -eps[0, 0] * (np.roll(phi, -1, axis=1) - phi)[1:-1] / h
    if full:
        dy = (phi[2:] - phi[:-2]) / (2 * h)
        flux = flux - eps[0, 1] * (dy + np.roll(dy, -1, axis=1)) / 2
    return EPS0 * flux


def true_flux(eps, x, y, **kw):
    px, py = slopes(eps, x, y, **kw)
    return -EPS0 * (eps[0, 0] * px + eps[0, 1] * py)


def rms(a):
    return np.sqrt(np.mean(a**2))


# Tensor elements: rotation against the closed expression
eps = tensor(TILT_DEG)
exx, eyy, exy = eps[0, 0], eps[1, 1], eps[0, 1]
theta = np.radians(TILT_DEG)
assert abs(exy - (EPS_PAR - EPS_PERP) * np.sin(theta) * np.cos(theta)) < 1e-12
assert abs(eps[2, 1]) < 1e-12          # no coupling in the other cross-section
lean = exy / eyy
print("eps normal to c, along c (rough):", EPS_PERP, EPS_PAR)
print(f"tilt: {TILT_DEG} deg")
print(f"eps_xx, eps_yy, eps_xy: {exx:.5f}, {eyy:.5f}, {exy:.5f}")
print(f"eps_xy/eps_yy: {lean:.5f} = {np.degrees(np.arctan(lean)):.3f} deg")
print(f"layer thickness, stripe period: {DEPTH}, {PERIOD} um")
print(f"bias, modulation amplitude: {BIAS}, {AMPLITUDE} V")
print(f"doping: {DOPING:.1e} cm^-3")

# Period-averaged missed displacement and its depth integral
slope_mean = (BIAS - AMPLITUDE) / DEPTH
bend = RHO * DEPTH / (2 * EPS0 * eyy)
slope_top, slope_bottom = slope_mean + bend, slope_mean - bend
assert slope_bottom > 0                # the layer is depleted to the substrate
xs = np.arange(32) * PERIOD / 32
for y0, slope in ((0.0, slope_top), (DEPTH, slope_bottom)):
    average = np.mean(true_flux(eps, xs, y0))
    assert abs(average + EPS0 * exy * slope) < 1e-5
nodes, weights = np.polynomial.legendre.leggauss(40)
yq, wq = DEPTH * (nodes + 1) / 2, DEPTH * weights / 2
integral = np.sum(wq * np.mean(true_flux(eps, xs[None, :], yq[:, None]), axis=1))
formula = -EPS0 * exy * (BIAS - AMPLITUDE)
assert abs(integral / formula - 1) < 1e-6
print(f"mean vertical field top, bottom: {slope_top/100:.3f}, {slope_bottom/100:.3f} MV/cm")
print(f"mean missed D_x at top: {-EPS0*exy*slope_top:.3f} nC/cm2")
print(f"mean missed D_x at bottom: {-EPS0*exy*slope_bottom:.3f} nC/cm2")
print(f"depth-averaged missed D_x: {integral/DEPTH:.3f} nC/cm2")
print(f"mean vertical D at top, size: {EPS0*eyy*slope_top:.1f} nC/cm2")
print(f"depth integral of missed D_x: {integral*0.1:.3f} pC/cm")

# Refinement study of both schemes against the closed solution
print("cells/period | max phi error, mV: two-point, full | rms D_x error, nC/cm2")
meshes = (16, 32, 64, 128)
phi_err = {False: [], True: []}
flux_err = {False: [], True: []}
for n in meshes:
    h = PERIOD / n
    for full in (False, True):
        x, y, phi = solve(eps, n, full)
        exact = closed_potential(eps, x[None, :], y[:, None])
        exact_flux = true_flux(eps, x[None, :] + h / 2, y[1:-1, None])
        phi_err[full].append(1e3 * np.max(np.abs(phi - exact)))
        flux_err[full].append(rms(face_flux(eps, phi, h, full) - exact_flux))
        if not full:
            phi_two = phi
    print(f"{n:4d} | {phi_err[False][-1]:.2f}, {phi_err[True][-1]:.2f} | "
          f"{flux_err[False][-1]:.4f}, {flux_err[True][-1]:.4f}")
phi_full = phi

# The two-point errors settle at the limits set by the continuum formulas
limit = closed_potential(eps, x[None, :], y[:, None], cross=False)
phi_limit = 1e3 * np.max(np.abs(limit - exact))
px_limit, _ = slopes(eps, x[None, :] + h / 2, y[1:-1, None], cross=False)
flux_limit = rms(-EPS0 * exx * px_limit - exact_flux)
kappa = K * np.sqrt(EPS_PERP * EPS_PAR) / eyy
estimate = 1e3 * AMPLITUDE * lean * K / (np.e * kappa)
assert abs(phi_err[False][-1] / phi_limit - 1) < 0.02
assert abs(flux_err[False][-1] / flux_limit - 1) < 0.01
assert abs(estimate / phi_limit - 1) < 0.01
assert phi_err[True][-2] / phi_err[True][-1] > 3.6
assert flux_err[True][-2] / flux_err[True][-1] > 3.0
print(f"two-point limit of max phi error: {phi_limit:.2f} mV")
print(f"thick-layer estimate of it: {estimate:.2f} mV")
print(f"two-point limit of rms D_x error: {flux_limit:.4f} nC/cm2")

# Sideways lean of the potential pattern, from its first Fourier harmonic
probe = 2.0
row = int(round(probe / h))
shifts = [-np.angle(np.sum(p[row] * np.exp(-1j * K * x))) / K * 1e3
          for p in (phi_two, phi_full)]
assert abs(shifts[0]) < 1e-4
assert abs(shifts[1] / (1e3 * lean * probe) - 1) < 0.01
print(f"pattern shift at {probe} um, full flux: {shifts[1]:.3f} nm")
print(f"same from eps_xy/eps_yy: {1e3*lean*probe:.3f} nm")

# Mirror symmetry is broken by the tilt but kept by the two-point scheme
odd_two, odd_full, odd_exact = [
    1e3 * np.max(np.abs(p - np.roll(p[:, ::-1], 1, axis=1)))
    for p in (phi_two, phi_full, exact)]
assert odd_two < 1e-3 and abs(odd_full / odd_exact - 1) < 0.01
print(f"max phi(x)-phi(-x), true solution: {odd_exact:.2f} mV")

# Control 1: with no tilt the two-point scheme converges
aligned = tensor(0.0)
control = []
for n in (32, 64):
    x, y, phi = solve(aligned, n, False)
    control.append(1e3 * np.max(np.abs(
        phi - closed_potential(aligned, x[None, :], y[:, None]))))
assert control[0] / control[1] > 3.6
print(f"no tilt, two-point phi error, 32 and 64 cells: {control[0]:.2f}, {control[1]:.2f} mV")

# Control 2: with no modulation the potential is right and the flux is wrong
x, y, phi = solve(eps, 16, False, amp=0.0)
flat = closed_potential(eps, x[None, :], y[:, None], amp=0.0)
flat_flux = true_flux(eps, x[None, :], y[1:-1, None], amp=0.0)
assert np.max(np.abs(phi - flat)) < 1e-7
assert np.max(np.abs(face_flux(eps, phi, PERIOD / 16, False))) < 1e-7
assert np.min(np.abs(flat_flux)) > 1.0
print(f"no modulation: smallest true |D_x|: {np.min(np.abs(flat_flux)):.3f} nC/cm2, two-point 0")

# Effects left out of the model, with rough typical material parameters
GAP, TUNNEL_MASS, DOS_MASS, T_USE = 3.2, 0.3, 1.0, 450.0
SUBSTRATE, THERMAL = 5e18, 1e-4        # cm^-3, relative permittivity rise per K
px, py = slopes(eps, PERIOD / 2, yq)
field = np.hypot(px, py) * 1e4         # V/cm below the stripe centre
holes = np.sum(wq * 1e-4 * 3.4e8 * np.exp(-2.5e7 / field))
electrons = np.sum(wq * 1e-4 * 1.8e8 * np.exp(-3.3e7 / field))
assert max(holes, electrons) < 1       # below avalanche breakdown
peak = np.hypot(*slopes(eps, PERIOD / 2, 0.0)) * 1e6          # V/m
wkb = (4 * np.sqrt(2 * TUNNEL_MASS * const.m_e) * (GAP * const.e)**1.5
       / (3 * const.e * const.hbar * peak))
kt = const.k * T_USE
states = 2 * (2 * np.pi * DOS_MASS * const.m_e * kt / const.h**2)**1.5 * 1e-6
intrinsic = states * np.exp(-GAP * const.e / (2 * kt))
width = EPS0 * eyy * slope_bottom / (RHO * SUBSTRATE / DOPING)
doping_shift = 0.01 * RHO * DEPTH**2 / (8 * EPS0 * eyy)
sensitivity = 0.01 * EPS_PAR / (EPS_PAR - EPS_PERP)
print(f"peak field below stripe: {peak*1e-8:.3f} MV/cm")
print(f"ionisation integrals, holes, electrons (rough): {holes:.1e}, {electrons:.1e}")
print(f"rough gap, tunnel mass, DOS mass: {GAP} eV, {TUNNEL_MASS}, {DOS_MASS} m_e")
print(f"band-to-band tunnelling exponent: {wkb:.0f}")
print(f"intrinsic density at {T_USE:.0f} K: {intrinsic:.0e} cm^-3")
print(f"substrate doping: {SUBSTRATE:.0e} cm^-3")
print(f"substrate depletion: {width*1e3:.1f} nm, drop {slope_bottom*width/2:.2f} V")
print(f"mid-layer phi change for 1 % doping error: {doping_shift:.2f} V")
print(f"depth-averaged missed-flux change for 1 % rise of eps along c: {100*sensitivity:.0f} %")
print(f"rough thermal rise of eps: {THERMAL:.0e} per K")
print(f"common rise of eps, 300 to {T_USE:.0f} K: {100*THERMAL*(T_USE-300):.1f} %")
print("all tests passed")
```

Output:

```
eps normal to c, along c (rough): 9.8 10.3
tilt: 4.0 deg
eps_xx, eps_yy, eps_xy: 9.80243, 10.29757, 0.03479
eps_xy/eps_yy: 0.00338 = 0.194 deg
layer thickness, stripe period: 10.0, 4.0 um
bias, modulation amplitude: 1200.0, 20.0 V
doping: 5.0e+15 cm^-3
mean vertical field top, bottom: 1.619, 0.741 MV/cm
mean missed D_x at top: -4.989 nC/cm2
mean missed D_x at bottom: -2.282 nC/cm2
depth-averaged missed D_x: -3.635 nC/cm2
mean vertical D at top, size: 1476.4 nC/cm2
depth integral of missed D_x: -3.635 pC/cm
cells/period | max phi error, mV: two-point, full | rms D_x error, nC/cm2
  16 | 93.13, 90.35 | 3.7193, 0.1877
  32 | 34.25, 22.98 | 3.7172, 0.0501
  64 | 26.09, 5.76 | 3.7180, 0.0130
 128 | 25.52, 1.44 | 3.7186, 0.0033
two-point limit of max phi error: 25.48 mV
thick-layer estimate of it: 25.48 mV
two-point limit of rms D_x error: 3.7186 nC/cm2
pattern shift at 2.0 um, full flux: 6.755 nm
same from eps_xy/eps_yy: 6.758 nm
max phi(x)-phi(-x), true solution: 50.96 mV
no tilt, two-point phi error, 32 and 64 cells: 22.97, 5.76 mV
no modulation: smallest true |D_x|: 2.411 nC/cm2, two-point 0
peak field below stripe: 1.926 MV/cm
ionisation integrals, holes, electrons (rough): 2.7e-02, 1.6e-04
rough gap, tunnel mass, DOS mass: 3.2 eV, 0.3, 1.0 m_e
band-to-band tunnelling exponent: 111
intrinsic density at 450 K: 6e+01 cm^-3
substrate doping: 5e+18 cm^-3
substrate depletion: 8.4 nm, drop 0.31 V
mid-layer phi change for 1 % doping error: 1.10 V
depth-averaged missed-flux change for 1 % rise of eps along c: 21 %
rough thermal rise of eps: 1e-04 per K
common rise of eps, 300 to 450 K: 1.5 %
all tests passed
```
